\section*{Why Susceptibility Falls Fourfold at a First-Order Landau Transition}

\section{Which quantity falls by four}

\textbf{Q:} I cool a hafnia-zirconia capacitor from its nonpolar phase into its polar phase. I am told that a two-four-six Landau polynomial makes the zero-field permittivity fall by exactly four at the equilibrium transition. Is that right, and why should a whole number appear when the coefficients are arbitrary?

\textbf{A:} The factor is right for one part of the permittivity, so I must first separate the parts. Let $P$ be the polarization carried by the order parameter, along one polar axis, and let $E$ be the field along that axis. The displacement is
\begin{equation}
D=\varepsilon_0\varepsilon_b E+P ,
\end{equation}
where $\varepsilon_b$ is a background permittivity from the electrons and all other lattice modes. I take it to be the same in both phases. The free energy per volume at zero field is
\begin{equation}
f(P)=\frac a2P^2+\frac b4P^4+\frac c6P^6,\qquad b<0<c ,
\end{equation}
and $a$ rises with temperature. The polarization is uniform, the response is isothermal, and the mechanical conditions are the same at the transition and in the measurement.

In a field we minimize $f(P)-EP$, which gives $E=f'(P)$. Differentiating with respect to $E$ gives $1=f''(P)\,dP/dE$. The susceptibility $\chi=(dP/dE)/\varepsilon_0$ therefore obeys
\begin{equation}
\frac{1}{\varepsilon_0\chi}=f''(P)=a+3bP^2+5cP^4 .
\end{equation}
A sharply curved well gives a small susceptibility. The total permittivity is $\varepsilon_b+\chi$. The factor four belongs to $\chi$, not to this sum.

\textbf{Q:} Then show me the four for $\chi$.

\textbf{A:} At the equilibrium transition temperature $T_c$ the polar minimum, at $P=\pm P_c$, is as deep as the nonpolar one, where $f(0)=0$. So $f(P_c)=0$ and $f'(P_c)=0$. Since $P_c\neq0$, we may divide the first condition by $P_c^2$ and multiply by 12, and divide the second by $P_c$ and multiply by 6:
\begin{align}
6a+3bP_c^2+2cP_c^4&=0,\\
6a+6bP_c^2+6cP_c^4&=0 .
\end{align}
Subtracting the first line from the second leaves $3bP_c^2+4cP_c^4=0$, hence
\begin{equation}
P_c^2=-\frac{3b}{4c},\qquad
a_c=-bP_c^2-cP_c^4=\frac{3b^2}{4c}-\frac{9b^2}{16c}=\frac{3b^2}{16c}.
\end{equation}
It helps to trade $b$ and $c$ for $a_c$ and $P_c$. From $b=-4cP_c^2/3$ we get $a_c=\tfrac43cP_c^4-cP_c^4=\tfrac13cP_c^4$, so
\begin{equation}
c=\frac{3a_c}{P_c^4},\qquad b=-\frac{4a_c}{P_c^2}.
\end{equation}
The two curvatures are then
\begin{equation}
f''(0)=a_c,\qquad f''(P_c)=a_c(1-12+15)=4a_c .
\end{equation}
The susceptibility falls by four, whatever the values of $b$ and $c$.

\section{Where the four comes from}

\textbf{Q:} That proves it, but $1-12+15$ is not an explanation.

\textbf{A:} Look at the shape of $f$ at coexistence. It has three minima, all at height zero, so each is a double root. Three double roots use up all six powers of the polynomial, and only a prefactor is left:
\begin{equation}
f(P)=\frac c6\,P^2(P-P_c)^2(P+P_c)^2=\frac c6P^2(P^2-P_c^2)^2 .
\end{equation}
Expansion gives $\tfrac c6P^6-\tfrac c3P_c^2P^4+\tfrac c6P_c^4P^2$, which agrees with the coefficients found above. This form is nowhere negative, so the three wells are indeed the lowest states. For a different $a$, with $b$ and $c$ held fixed, $f$ gains $(a-a_c)P^2/2$. This favours the nonpolar state above $a_c$ and the polar state below it.

Now write $f=K(P-r)^2h(P)^2$ near a root $r$, where $h$ is the product of the distances to the other two roots, up to a sign. Two derivatives must fall on $(P-r)^2$ for a term to survive at $P=r$, so $f''(r)=2Kh(r)^2$. For the central well the other wells lie at distances $P_c$ and $P_c$. For the well at $P_c$ they lie at $P_c$ and $2P_c$. Therefore
\begin{equation}
\frac{f''(P_c)}{f''(0)}=\left(\frac{P_c\cdot2P_c}{P_c\cdot P_c}\right)^2=2^2=4 .
\end{equation}
The two is the distance to the mirror-image well, counted in units of the distance to the centre. The square comes from the double roots.

\textbf{Q:} How do I know that the mirror well is the cause, and not just one way to read the algebra?

\textbf{A:} Move it and see whether the ratio follows. Put the third well at $-sP_c$ and keep all three wells at height zero. The distances from the centre are $P_c$ and $sP_c$, and those from $P_c$ are $P_c$ and $(1+s)P_c$, so
\begin{equation}
\frac{f''(P_c)}{f''(0)}=\left(\frac{1+s}{s}\right)^2 .
\end{equation}
Second differences of the energy itself give 4.00, 2.25 and 1.44 for $s=1,2,5$, in agreement. As $s\to\infty$ the ratio tends to one. A two-three-four polynomial has no third well at all: at coexistence it is $KP^2(P-P_c)^2$, and both curvatures equal $2KP_c^2$. Numerically its ratio is 1.0000. So a first-order transition does not by itself imply a factor four. The symmetry $P\to-P$ and a polynomial that stops at the sixth power together guarantee the factor. If either is missing, the factor four is no longer guaranteed.

\textbf{Q:} What if $b$ depends on temperature, or an eighth-order term matters?

\textbf{A:} Temperature dependence of $b$ or $c$ is harmless, because the argument uses their values at $T_c$ alone. It can move $T_c$, but not the ratio. An eighth-order term $gP^8/8$ is different, since a factor that varies with $P$ is then left over:
\begin{equation}
f=P^2(P^2-P_c^2)^2(h_0+h_1P^2).
\end{equation}
The curvature at zero is $2P_c^4h_0$. At $P_c$ we use $(P^2-P_c^2)^2=(P-P_c)^2(P+P_c)^2$ and find $2P_c^2(2P_c)^2(h_0+h_1P_c^2)=8P_c^4(h_0+h_1P_c^2)$. Matching the eighth power gives $h_1=g/8$. Matching the sixth gives $h_0-2P_c^2h_1=c/6$, so $h_0=c/6+gP_c^2/4$. Hence
\begin{equation}
\frac{f''(P_c)}{f''(0)}=4\left(1+\frac{h_1P_c^2}{h_0}\right)
=4\left(1+\frac{3gP_c^2}{4c+6gP_c^2}\right),
\end{equation}
where $P_c$ is the coexistence value with $g$ included. For $g>0$ the ratio exceeds four, and it reaches six if $c=0$. For a modest case, keep $b$ and $c$ fixed and choose $g$ so that the eighth-order energy is 10\% of the sixth-order energy at the old $P_c$. The ratio becomes 4.30.

\section{What the capacitor shows}

\textbf{Q:} Give me numbers for a 10 nm film.

\textbf{A:} I choose round model parameters: $T_c=600$ K, $P_c=15\ \mu\mathrm{C/cm^2}$, $\varepsilon_b=20$, and $\chi=20$ in the nonpolar state at $T_c$. I also take $a=a_0(T-T_0)$ with $T_0=400$ K, and constant $b$ and $c$. In SI units $P_c=0.15\ \mathrm{C/m^2}$, and
\begin{align}
a_c&=\frac{1}{20\,\varepsilon_0}=5.65\times10^{9}\ \mathrm{V\,m/C},\\
a_0&=\frac{a_c}{200\ \mathrm K}=2.82\times10^{7}\ \mathrm{V\,m/(C\,K)},\\
b&=-\frac{4a_c}{P_c^2}=-1.00\times10^{12}\ \mathrm{V\,m^5/C^3},\\
c&=\frac{3a_c}{P_c^4}=3.35\times10^{13}\ \mathrm{V\,m^9/C^5}.
\end{align}
At $T_c$ the susceptibility falls from 20 to 5. The total permittivity falls from $20+20=40$ to $20+5=25$, a factor of 1.6. In general
\begin{equation}
\frac{\varepsilon_b+\chi}{\varepsilon_b+\chi/4}
=4-\frac{3\varepsilon_b}{\varepsilon_b+\chi/4}<4 ,
\end{equation}
where $\chi$ is the nonpolar value. The total falls by nearly four only if $\chi/4\gg\varepsilon_b$. Here $\chi/4$ is a quarter of the background.

\textbf{Q:} Could I subtract the background and recover the four?

\textbf{A:} Only if you know $\varepsilon_b$ independently in each phase. If you assume the four and a common $\varepsilon_b$, the two permittivities $\varepsilon_n$ (nonpolar) and $\varepsilon_p$ (polar) give $\varepsilon_b=(4\varepsilon_p-\varepsilon_n)/3$, here $(100-40)/3=20$. That is an inference from the model and cannot serve as a test of it.

\section{Cooling that is not at equilibrium}

\textbf{Q:} My film will not transform at $T_c$ on cooling. It will undercool.

\textbf{A:} Then the jump changes. Let $\alpha=a/a_c$ and $y=P^2/P_c^2$. The polar state satisfies $\alpha-4y+3y^2=0$, and its stable branch is
\begin{equation}
y=\frac{2+r}{3},\qquad r=\sqrt{4-3\alpha}.
\end{equation}
Its curvature is $a_c(\alpha-12y+15y^2)$. Inserting $\alpha=4y-3y^2$ turns this into $a_c(12y^2-8y)=4a_cy(3y-2)=4a_cyr$. The nonpolar curvature is $\alpha a_c$, so
\begin{equation}
\frac{\chi_{\rm nonpolar}}{\chi_{\rm polar}}=\frac{4r(2+r)}{3\alpha}.
\end{equation}
At $\alpha=1$ we have $r=1$ and the ratio is four. On cooling, $\alpha$ falls and $r$ rises, so the ratio grows. The values, each comparing the two states at the same temperature, are:

\begin{center}
\begin{tabular}{cccc}
$T$ (K) & $\chi$ nonpolar, polar & $\chi$ ratio & total ratio\\
450 & 80.0, 2.19 & 36.6 & 4.51\\
500 & 40.0, 2.65 & 15.1 & 2.65\\
550 & 26.7, 3.41 & 7.81 & 1.99\\
650 & 16.0, 12.0 & 1.33 & 1.12
\end{tabular}
\end{center}

Both states contribute to this growth. From $T_c$ down to 450 K the nonpolar $\chi$ rises from 20 to 80, a factor of 4, while the polar $\chi$ falls from 5 to 2.19, a factor of 2.3. Close to $T_c$ the polar state contributes more. Since $dr/d\alpha=-3/(2r)$, the derivative of $\tfrac43r(2+r)$ at $r=1$ is $\tfrac{16}{3}(-\tfrac32)=-8$. At $T_c$ the inverse polar susceptibility thus falls on heating eight times as fast as the nonpolar one rises. Because it is also four times as large, its relative change is twice as fast. The polar state disappears at $r=0$, or $\alpha=4/3$, which is $T_c+(T_c-T_0)/3=667$ K. The nonpolar state loses stability at $T_0=400$ K.

The last column holds a warning. Between 450 and 500 K the \emph{total} ratio passes through four. A measured fall of four in the total permittivity could therefore come from strong undercooling, and would not confirm the equilibrium result.

\textbf{Q:} Is undercooling likely in this model?

\textbf{A:} Uniform switching at $T_c$ is blocked. Since $cP_c^6/6=a_cP_c^2/2$, the energy is $\tfrac12a_cP_c^2\,y(1-y)^2$. Its maximum between the wells is at $y=1/3$, which gives a barrier of $\tfrac{2}{27}a_cP_c^2=9.41\ \mathrm{J/cm^3}$. For a grain of $(10\ \mathrm{nm})^3$ that is 58.7 eV, against $k_BT_c=0.052$ eV. On cooling the barrier shrinks, but it vanishes only at $T_0$. Well above $T_0$ the transformation must therefore start in a smaller region. How much undercooling this needs depends on interface energies and defects, which the model does not contain.

\section{Corrections in a measurement}

\textbf{Q:} Does it matter that the small-signal measurement may be adiabatic?

\textbf{A:} It would matter in the polar state. With constant $b$ and $c$ the entropy per volume is $C\ln T-a_0P^2/2$ plus a constant, where $C$ is the heat capacity at fixed $P$. Holding it fixed gives $dT/dP=Ta_0P/C$. A change in $T$ at fixed $P$ changes the field by $a_0P\,dT$, so
\begin{equation}
\left(\frac{dE}{dP}\right)_S=f''(P)+\frac{Ta_0^2P^2}{C}.
\end{equation}
The extra term vanishes at $P=0$. At $P_c$, with a rough $C=2.7\ \mathrm{J/(cm^3K)}$, it adds $0.71a_c$, and the ratio becomes 4.71. However, with a rough thermal conductivity $\kappa=1$ W/(m K) the film exchanges heat in about $d^2C/\kappa=0.27$ ns, where $d$ is its thickness. A measurement at kilohertz to megahertz is then nearly isothermal, provided the electrodes carry the heat away.

\textbf{Q:} And the probe voltage, thermal noise and the interfacial layer?

\textbf{A:} A probe of 50 mV is 0.05 MV/cm, far below the 1.69 MV/cm that destabilizes the nonpolar state at $T_c$. With $\chi$ taken from the change of $P$ between $-50$ and $+50$ mV, the ratio is 4.0003. Thermal fluctuations of the uniform polarization of one $(10\ \mathrm{nm})^3$ grain change it to 3.999. Fluctuations of shorter wavelength are assumed to be absorbed in the coefficients, and this estimate does not cover them.

For an interfacial layer of thickness $d_i$ and permittivity $\varepsilon_i$, continuity of $D$ and zero total voltage require
\begin{equation}
\varepsilon_0\varepsilon_bE+P=\varepsilon_0\varepsilon_iE_i,\qquad Ed+E_id_i=0 .
\end{equation}
Eliminating $E_i=-Ed/d_i$ gives a depolarizing field in the film,
\begin{equation}
E=-kP,\qquad k=\frac{1}{\varepsilon_0(\varepsilon_b+\varepsilon_id/d_i)} .
\end{equation}
This adds $kP^2/2$ to the energy and replaces $a$ by $a+k$. The response of $P$ to the applied voltage still falls by four, but at a temperature lower by $k/a_0$. For $d_i=0.5$ nm and $\varepsilon_i=30$ the shift is 6.5 K. With this shift and the series capacitance of the layer both included, the total ratio at the transition is 1.58 instead of 1.60. These numbers assume a uniform polarization and a perfectly insulating layer. Fine domains of opposite sign can weaken the depolarizing field and so reduce the shift. In the uniform polar state the layer carries about 5.5 MV/cm, a field at which leakage and charge trapping are likely. Interfacial charge that follows $P$ and screens part of it would reduce the shift, because it weakens the depolarizing field.

\textbf{Q:} How close is all this to a real hafnia film?

\textbf{A:} A polarization of 15 $\mu$C/cm$^2$ and total permittivities of 25 to 40 are of the rough size found in hafnia-zirconia films. The temperatures and the split between $\varepsilon_b$ and $\chi$ are my choices. The equal background in both phases is an assumption too, since the other lattice modes can change at the transition. If $\varepsilon_b$ were 25 in the polar phase, the total ratio at $T_c$ would be $40/30=1.33$. The polynomial is a simplification too. In hafnia the polar distortion is coupled to other lattice distortions, and when these are eliminated the energy need not stop at the sixth power of $P$. The ratio for $\chi$ can then lie above or below four, so the factor is a property of the model and not a prediction for every film. Real transition temperatures depend on composition, thickness and stress. At 300 K the model gives $P=18\ \mu$C/cm$^2$ and a total permittivity of 21.5, which is somewhat low for a polar film. Reversing this polarization uniformly would take 13.5 MV/cm in the model, whereas real films switch at roughly 1 to 2 MV/cm, so the model with these parameters should not be used for switching fields. Real films are also polycrystalline, with several phases and orientations, so they break the assumption of complete, uniform transformation. If half the area stays nonpolar, and the probe moves no boundary between polar and nonpolar regions, the capacitances add in parallel and the total ratio at $T_c$ is $40/(20+12.5)=1.23$ instead of 1.60. This correction is larger than that of the interfacial layer. Boundaries that follow the probe would add to the permittivity: at 0.05 MV/cm, switching just 0.03\% of the area between $P=0$ and $P_c$ adds about one unit. Without an interfacial layer, domains of opposite sign do not alter the intrinsic $\chi$, because $f$ is even, but moving domain walls add to the polar response and reduce the fall further. The numerical output below lists the main values.

\section*{Computed results}
\begin{verbatim}
Input Tc, T0: 600, 400 K
Input Pc: 15.0 uC/cm2
Input nonpolar chi at Tc, eps_b: 20.0, 20.0
Film thickness: 10.0 nm
a0: 2.8235e+07 V m/(C K)
a at Tc: 5.6470e+09 V m/C
b: -1.0039e+12 V m^5/C^3
c: 3.3464e+13 V m^9/C^5
Tc found by minimization: 600.0000 K
Pc found from equation of state: 15.0000 uC/cm2
chi nonpolar, polar at Tc: 20.0000, 5.0000
chi ratio at Tc: 4.000000
chi ratio, 20 random b,c: 4.00000 to 4.00000
b(T) case: Tc 635.79 K, chi ratio 4.00000
Total permittivity nonpolar, polar: 40.00, 25.00
Total permittivity ratio: 1.600
Third well at -1 Pc: curvature ratio 4.0000
Third well at -2 Pc: curvature ratio 2.2500
Third well at -5 Pc: curvature ratio 1.4400
Two-three-four polynomial: ratio 1.0000
Eighth-order term, 10% of sixth at Pc: ratio 4.300
Polar inverse-chi slope / nonpolar slope: -8.000
Superheating limit of polar state: 666.67 K
At 450 K: chi nonpolar 80.00, polar 2.19, ratio 36.56; total ratio 4.51
At 500 K: chi nonpolar 40.00, polar 2.65, ratio 15.10; total ratio 2.65
At 550 K: chi nonpolar 26.67, polar 3.41, ratio 7.81; total ratio 1.99
At 650 K: chi nonpolar 16.00, polar 12.00, ratio 1.33; total ratio 1.12
At 300 K: P 18.05 uC/cm2, chi 1.47, total 21.47
Barrier at Tc: 9.41 J/cm3
Uniform barrier of (10 nm)^3 grain: 58.7 eV
kT at Tc: 0.0517 eV
Latent heat: 190.6 J/cm3
Input heat capacity: 2.7 J/(cm3 K)
Input thermal conductivity: 1.0 W/(m K)
Adiabatic chi ratio: 4.706
Thermal relaxation time of film: 0.27 ns
Probe: 50 mV, 0.050 MV/cm
chi ratio at finite probe field: 4.00026
Field destabilizing nonpolar state: 1.69 MV/cm
chi ratio with grain fluctuations: 3.9991
Input interfacial layer: 0.5 nm, permittivity 30
Tc shift by interfacial layer: -6.45 K
Total ratio with interfacial layer: 1.584
Total ratio if half the area transforms: 1.231
\end{verbatim}
